**Walk-off of diffraction orders behind a finite grating**

The program tests the displacement \(s_m=z\tan\theta_m\), with \(\sin\theta_m=m\lambda/p\), where \(z\) is the gap, \(\lambda\) the wavelength, \(p\) the pitch and \(m\) the order. It propagates binary masks by a non-paraxial angular spectrum and asserts that the edges of orders 1, 2 and 3 agree with the formula to within half a pitch. It asserts that the ratio of period-\(p\) modulation inside the field to that in the lost strip follows \(2|\cos\varphi|\) at three gaps, where \(\varphi\) is the phase between zeroth and first orders, and that this modulation nearly vanishes outside the mask edge. It also asserts that the strip fringes keep their strength and shift by a quarter period over a quarter Talbot distance. The Fresnel ripple margin is required to agree with its leading-order estimate within 25%, and the source-angle and bandwidth factors are compared with averages of the full phases. For \(\lambda=13.5\) nm, \(p=100\) nm and \(z=50\) µm, the output gives a strip lost to the three-beam image of 6.81 µm per side from the formula and 6.79 µm from the propagated field. Allowing a 10% error in the complex amplitude of one first order widens the excluded strip to about 8 µm for this mask, which ends at bar centres. The ripple margin depends on where the slit pattern is cut.

## Verification by program

```python
"""Edge strip lost when a finite grating is imaged across a gap.

Result under test: diffraction order m is displaced sideways by
    s_m = gap * tan(theta_m),   sin(theta_m) = m * wavelength / pitch,
so the zeroth and both first orders overlap only at |x| < width/2 - s_1.
The lost strip keeps two-beam fringes, but not the three-beam self-image.
All lengths are in micrometres unless a name or label says otherwise.
The independent road is non-paraxial angular-spectrum propagation of
a binary mask. Orders are separated in the computed field by bandpass.
"""
import numpy as np

wavelength = 0.0135
pitch = 0.100
gap = 50.0
width = 100.0
k = 2 * np.pi / wavelength
K = 2 * np.pi / pitch


def walk_off(order, distance):
    sine = order * wavelength / pitch
    return distance * sine / np.sqrt(1 - sine**2)


sin1 = wavelength / pitch
cos1 = np.sqrt(1 - sin1**2)
strip = walk_off(1, gap)
talbot = wavelength / (1 - cos1)
plane_number = round(gap / talbot)
image_gap = plane_number * talbot

# Numerical mask: 16 samples per period, slits centred in their cells.
samples = 16
dx = pitch / samples
n = 2**17
index = np.arange(n) - n // 2
x = (index + 0.5) * dx
kx = 2 * np.pi * np.fft.fftfreq(n, dx)
kz = np.sqrt(k**2 - kx**2 + 0j)


def mask_spectrum(open_samples):
    cell_position = np.mod(index, samples) + 0.5 - samples / 2
    is_open = np.abs(cell_position) < open_samples / 2
    return np.fft.fft((is_open & (np.abs(x) < width / 2)).astype(float))


def order_envelope(spectrum, order, distance):
    """Envelope of one order, scaled to one at the centre of the field."""
    band = np.abs(kx - order * K) < K / 2
    field = np.fft.ifft(spectrum * band * np.exp(1j * kz * distance))
    envelope = field * np.exp(-1j * order * K * x)
    return envelope / envelope[np.abs(x) < 5].mean()


def measured_strip(spectrum, order):
    """Distance from mask edge to half-amplitude edge of order -m."""
    envelope = np.abs(order_envelope(spectrum, -order, gap))
    return width / 2 - x[envelope > 0.5].max()


equal_mask = mask_spectrum(8)
unequal_mask = mask_spectrum(6)
measured = {1: measured_strip(equal_mask, 1),
            2: measured_strip(unequal_mask, 2),
            3: measured_strip(equal_mask, 3)}
# A grating edge is defined only to about half a pitch.
for order, value in measured.items():
    assert abs(value - walk_off(order, gap)) < pitch / 2, (order, value)


# Period-p Fourier coefficient of the full intensity in three regions.
def fringe_coefficients(distance):
    field = np.fft.ifft(equal_mask * np.exp(1j * kz * distance))
    signal = np.abs(field)**2 * np.exp(-1j * K * x)
    shift = walk_off(1, distance)

    def average(low, high):
        start = np.searchsorted(x, low)
        count = int((high - low) / pitch) * samples
        return signal[start:start + count].mean()

    edge = width / 2
    return (average(-30, 30),
            average(edge - shift + 1.5, edge - 1.5),
            average(edge + 1.5, edge + shift - 1.5))


quarter_gap = image_gap - talbot / 4
fringes = {}
for distance in (gap, image_gap, quarter_gap):
    inside, lost, outside = fringe_coefficients(distance)
    fringes[distance] = (inside, lost, outside)
    expected = 2 * abs(np.cos(2 * np.pi * distance / talbot))
    # The tolerance of 0.05 leaves room for residual edge waves.
    assert abs(abs(inside / lost) - expected) < 0.05
    assert abs(outside / lost) < 0.05
strip_image = fringes[image_gap][1]
strip_quarter = fringes[quarter_gap][1]
assert abs(abs(strip_quarter / strip_image) - 1) < 0.05
slide_phase = np.angle(strip_image / strip_quarter)
assert abs(slide_phase + np.pi / 2) < 0.05

# Fresnel ripple: depth at which one first order errs by 10 percent.
tolerance = 0.10
fresnel_length = np.sqrt(wavelength * gap / (2 * cos1**3))
margin_formula = fresnel_length / (np.sqrt(2) * np.pi * tolerance)
envelope = order_envelope(equal_mask, -1, gap)
depth = width / 2 - strip - x
bad = (np.abs(envelope - 1) > tolerance) & (depth > 0) & (depth < 3)
margin = depth[bad].max()
# The formula ignores how the slit pattern ends, here at a bar centre.
assert abs(margin / margin_formula - 1) < 0.25

# Source angle: average exact phases over a uniform angular range.
source_angle = 0.5e-3
angles = (np.arange(2001) + 0.5) / 2001 - 0.5
q = k * np.sin(source_angle * angles)


def path_phase(transverse):
    return image_gap * np.sqrt(k**2 - transverse**2)


plus = np.exp(1j * (path_phase(q + K) - path_phase(q)))
minus = np.exp(-1j * (path_phase(q - K) - path_phase(q)))
angle_factor = abs(np.mean(plus + minus)) / 2
shear = walk_off(1, image_gap)
assert abs(angle_factor - np.sinc(source_angle * shear / wavelength)) < 2e-3

# Bandwidth: average the exact phase over a flat band.
relative_band = 0.01
waves = wavelength * (1 + relative_band * angles)
phases = 2 * np.pi * image_gap / waves
phases *= 1 - np.sqrt(1 - (waves / pitch)**2)
band_factor = abs(np.mean(np.cos(phases)))
band_argument = image_gap * relative_band * wavelength / (2 * pitch**2)
# The comparison formula is paraxial, which costs about half a percent.
assert abs(band_factor - np.sinc(band_argument)) < 0.01
band_edges = wavelength * (1 + relative_band * np.array([-0.5, 0.5]))
band_strips = gap * np.tan(np.arcsin(band_edges / pitch))

# Absorber shadow, and overlap of in-plane electric field directions.
absorber = 0.080
shadow = absorber * sin1 / cos1
zero_field = np.array([1.0, 0.0])
plus_field = np.array([cos1, -sin1])
minus_field = np.array([cos1, sin1])

print(f"wavelength: {wavelength*1e3:.1f} nm")
print(f"mask pitch: {pitch*1e3:.0f} nm")
print(f"gap: {gap:.1f} um")
print(f"mask width: {width:.0f} um")
print(f"sine of first-order angle: {sin1:.4f}")
print(f"cosine of first-order angle: {cos1:.5f}")
print(f"tangent of first-order angle: {sin1/cos1:.5f}")
print(f"first-order angle: {np.degrees(np.arcsin(sin1)):.2f} deg")
print(f"small-angle strip: {gap*sin1:.3f} um")
print(f"lost strip per side, formula: {strip:.3f} um")
print(f"lost strip per side, propagated: {measured[1]:.3f} um")
print(f"both strips together: {2*strip:.2f} um")
print(f"usable width: {width-2*strip:.2f} um")
print(f"lost fraction of width: {200*strip/width:.1f} percent")
print(f"mask width for 100 um usable: {100+2*strip:.2f} um")
print(f"second-order strip, formula: {walk_off(2,gap):.2f} um")
print(f"second-order strip, propagated: {measured[2]:.2f} um")
print(f"third-order strip, formula: {walk_off(3,gap):.2f} um")
print(f"third-order strip, propagated: {measured[3]:.2f} um")
print(f"Talbot distance: {talbot:.4f} um")
print(f"gap in Talbot distances: {gap/talbot:.3f}")
print(f"nearest three-beam self-image number: {plane_number}")
print(f"nearest three-beam self-image gap: {image_gap:.3f} um")
print(f"strip at that gap: {shear:.3f} um")
print(f"gap change to zero period-p modulation: {talbot/4:.3f} um")
for label, distance in (("50 um gap", gap), ("self-image", image_gap),
                        ("quarter plane", quarter_gap)):
    a, b, c = fringes[distance]
    print(f"inside/strip fringe ratio, {label}: {abs(a/b):.3f}")
    print(f"outside/strip fringe ratio, {label}: {abs(c/b):.3f}")
print(f"cosine of order phase at 50 um: {np.cos(2*np.pi*gap/talbot):.3f}")
print(f"strip fringe phase slide: {abs(slide_phase):.3f} rad")
print(f"Fresnel length: {fresnel_length:.3f} um")
print(f"amplitude error allowed in one order: {100*tolerance:.0f} percent")
print(f"ripple margin, formula: {margin_formula:.2f} um")
print(f"ripple margin, propagated: {margin:.2f} um")
print(f"strip plus propagated margin: {strip+margin:.2f} um")
print(f"full source angle: {source_angle*1e3:.1f} mrad")
print(f"source-angle factor, period-p modulation: {angle_factor:.3f}")
print(f"full relative bandwidth: {100*relative_band:.1f} percent")
print(f"bandwidth factor, period-p modulation: {band_factor:.3f}")
print(f"strip spread over band: {np.ptp(band_strips)*1e3:.0f} nm")
print(f"absorber thickness: {absorber*1e3:.0f} nm")
print(f"absorber shadow: {shadow*1e3:.1f} nm")
print(f"in-plane field overlap, 0 and +1: {zero_field@plus_field:.3f}")
print(f"in-plane field overlap, -1 and +1: {minus_field@plus_field:.3f}")
print("every check passed")
```

It prints:

```
wavelength: 13.5 nm
mask pitch: 100 nm
gap: 50.0 um
mask width: 100 um
sine of first-order angle: 0.1350
cosine of first-order angle: 0.99085
tangent of first-order angle: 0.13625
first-order angle: 7.76 deg
small-angle strip: 6.750 um
lost strip per side, formula: 6.812 um
lost strip per side, propagated: 6.791 um
both strips together: 13.62 um
usable width: 86.38 um
lost fraction of width: 13.6 percent
mask width for 100 um usable: 113.62 um
second-order strip, formula: 14.02 um
second-order strip, propagated: 14.00 um
third-order strip, formula: 22.15 um
third-order strip, propagated: 22.15 um
Talbot distance: 1.4747 um
gap in Talbot distances: 33.905
nearest three-beam self-image number: 34
nearest three-beam self-image gap: 50.140 um
strip at that gap: 6.831 um
gap change to zero period-p modulation: 0.369 um
inside/strip fringe ratio, 50 um gap: 1.657
outside/strip fringe ratio, 50 um gap: 0.002
inside/strip fringe ratio, self-image: 1.999
outside/strip fringe ratio, self-image: 0.001
inside/strip fringe ratio, quarter plane: 0.000
outside/strip fringe ratio, quarter plane: 0.003
cosine of order phase at 50 um: 0.828
strip fringe phase slide: 1.570 rad
Fresnel length: 0.589 um
amplitude error allowed in one order: 10 percent
ripple margin, formula: 1.33 um
ripple margin, propagated: 1.12 um
strip plus propagated margin: 7.93 um
full source angle: 0.5 mrad
source-angle factor, period-p modulation: 0.898
full relative bandwidth: 1.0 percent
bandwidth factor, period-p modulation: 0.817
strip spread over band: 69 nm
absorber thickness: 80 nm
absorber shadow: 10.9 nm
in-plane field overlap, 0 and +1: 0.991
in-plane field overlap, -1 and +1: 0.964
every check passed
```
